**Angular overlap shifts in a linear O-Cu-O unit**

The program tests the covalent d-level shifts $2e_\sigma$, $2e_\pi$ and zero, where $e_\lambda=\beta_\lambda^2/(E_d-E_L)$ and $\beta_\lambda=h_\lambda-E_dS_\lambda$. Here $h_\lambda$ and $S_\lambda$ are the Hamiltonian and overlap elements between a d orbital and one oxygen orbital, and $E_d$ and $E_L$ are the orbital energies. Real-space integrals for a three-well Hamiltonian are used to assert the selection rules, the inversion signs and the unmoved $\delta$ pair. With the metal-ligand blocks scaled down and ligand-ligand blocks removed, two ligands give shifts of 2.0004 $e_\sigma$ and 2.0000 $e_\pi$. Further assertions compare the closed root with an 11-orbital diagonalization and the multipole averages with direct quadrature. For the rough delafossite-like parameters, $d_{z^2}$ rises by 0.960 eV at second order and by 0.765 eV at the full root. The output also gives separate rough estimates of neglected effects, among which point-charge splitting and copper-copper hopping are large. The copper 4s estimate includes only coupling through oxygen. It leaves out direct 4s-$d_{z^2}$ mixing, which symmetry allows and which can change the order of the levels in a real unit.

## Verification by program

```python
# Result under test: in a linear O-Cu-O unit the covalent shifts of the copper
# 3d orbitals are 2*e_sigma (dz2), 2*e_pi (dxz, dyz) and 0 (dx2-y2, dxy), with
#   e = beta^2 / (E_d - E_L),   beta = h - E_d * S   for one oxygen,
# h, S: Hamiltonian and overlap element between a d and an oxygen orbital,
# E_d, E_L: energies of the d and the oxygen orbital.
# Part 1 tests this with real-space integrals for a three-well Hamiltonian
# (atomic units). Part 2 is a worked example in eV and nm with rough
# parameters in the regime of a copper delafossite.
import numpy as np
from scipy.linalg import eigh
from scipy import constants as const


def orbital_integrals(ligand_sites):
    """H and S for 5 d Gaussians at the origin and px, py, pz on each ligand.
    Order: dz2, dxz, dyz, dx2-y2, dxy, then px, py, pz of each ligand."""
    d_exp, p_exp, well_exp, depth = 0.5, 0.4, 0.5, 6.0
    side = np.arange(-16, 17) * 0.4
    axis = np.arange(-26, 27) * 0.4
    x, y, z = [g.ravel() for g in np.meshgrid(side, side, axis, indexing="ij")]
    r2 = x**2 + y**2 + z**2
    potential = -depth * np.exp(-well_exp * r2)
    functions, kinetic = [], []
    d_polynomials = [(2*z**2 - x**2 - y**2) / np.sqrt(12), x*z, y*z,
                     (x**2 - y**2) / 2, x*y]
    for poly in d_polynomials:
        f = poly * np.exp(-d_exp * r2)
        functions.append(f)
        kinetic.append((7*d_exp - 2*d_exp**2 * r2) * f)
    for site in ligand_sites:
        dx, dy, dz = x - site[0], y - site[1], z - site[2]
        s2 = dx**2 + dy**2 + dz**2
        potential = potential - depth * np.exp(-well_exp * s2)
        for poly in (dx, dy, dz):
            f = poly * np.exp(-p_exp * s2)
            functions.append(f)
            kinetic.append((5*p_exp - 2*p_exp**2 * s2) * f)
    functions, kinetic = np.array(functions), np.array(kinetic)
    overlap = functions @ functions.T
    hamiltonian = functions @ (kinetic + potential * functions).T
    norm = 1 / np.sqrt(np.diag(overlap))
    scale = np.outer(norm, norm)
    hamiltonian = hamiltonian * scale
    return (hamiltonian + hamiltonian.T) / 2, overlap * scale


def level_of(orbital, hamiltonian, overlap=None):
    """Eigenvalue whose eigenvector has the largest part on the orbital."""
    values, vectors = eigh(hamiltonian, overlap)
    return values[np.argmax(np.abs(vectors[orbital]))]


# ---------- Part 1: real-space test ----------
R = 4.0
H, S = orbital_integrals([(0, 0, R), (0, 0, -R)])
allowed = np.zeros((5, 6), bool)
for d_index, p_index in ((0, 2), (1, 0), (2, 1)):
    allowed[d_index, [p_index, p_index + 3]] = True
for matrix in (H, S):
    block = matrix[:5, 5:]
    assert np.max(np.abs(block[~allowed])) < 1e-9      # only equal m couple
    assert np.min(np.abs(block[allowed])) > 1e-4
    assert np.allclose(block[:, :3], -block[:, 3:], atol=1e-9)  # inversion
    assert abs(block[1, 0] - block[2, 1]) < 1e-9       # pi pair alike
# delta pair: unmoved to all orders, with every coupling kept
assert abs(H[3, 3] - H[4, 4]) < 1e-8
distance = np.sort(np.abs(eigh(H, S, eigvals_only=True) - H[3, 3]))
assert distance[1] < 1e-8

# second-order law: metal-ligand blocks scaled down, ligand-ligand removed
weak = 0.05
Hw, Sw = H.copy(), S.copy()
for matrix in (Hw, Sw):
    matrix[:5, 5:] *= weak
    matrix[5:, :5] *= weak
    matrix[5:8, 8:] = 0
    matrix[8:, 5:8] = 0
ratios = {}
for name, d, p in (("sigma", 0, 7), ("pi", 1, 5)):
    beta = H[d, p] - H[d, d] * S[d, p]
    e_one = (weak * beta)**2 / (H[d, d] - H[p, p])
    assert e_one > 0
    two = level_of(d, Hw, Sw) - H[d, d]
    one = level_of(d, Hw[:8, :8], Sw[:8, :8]) - H[d, d]
    ratios[name] = (one / e_one, two / e_one)
    # remaining error is of relative order weak^2
    assert abs(one / e_one - 1) < 0.01 and abs(two / e_one - 2) < 0.02

# bending the unit by 30 degrees per bond lets the delta pair couple
tilt = np.radians(30)
Hb, Sb = orbital_integrals([(R*np.sin(tilt), 0, R*np.cos(tilt)),
                            (R*np.sin(tilt), 0, -R*np.cos(tilt))])
bent_delta = np.max(np.abs(Hb[3, 5:] - Hb[3, 3] * Sb[3, 5:]))
straight_delta = np.max(np.abs(H[3, 5:] - H[3, 3] * S[3, 5:]))
assert bent_delta > 1e-3 and straight_delta < 1e-9

print("Real-space test, shift in units of e of one ligand")
for name, (one, two) in ratios.items():
    print(f"  {name}: one ligand {one:.4f}, two ligands {two:.4f}")
print(f"  delta coupling, unit bent 30 deg per bond: {bent_delta:.4f} hartree")

# ---------- Part 2: worked example, energies in eV from E_d = 0 ----------
gap, beta_sigma, beta_pi = 3.0, -1.2, -0.6
e_sigma, e_pi = beta_sigma**2 / gap, beta_pi**2 / gap


def full_shift(beta, energy_gap):
    return (np.sqrt(energy_gap**2 + 8 * beta**2) - energy_gap) / 2


model = np.zeros((11, 11))
model[range(5, 11), range(5, 11)] = -gap
for d, p, b in ((0, 7, beta_sigma), (1, 5, beta_pi), (2, 6, beta_pi)):
    model[d, p] = model[p, d] = b
    model[d, p + 3] = model[p + 3, d] = -b
values, vectors = eigh(model)
full_sigma, full_pi = full_shift(beta_sigma, gap), full_shift(beta_pi, gap)
assert np.allclose(values[-5:], [0, 0, full_pi, full_pi, full_sigma], atol=1e-10)
oxygen_weight = np.sum(vectors[5:, -1]**2)
assert abs(oxygen_weight - full_sigma / (2*full_sigma + gap)) < 1e-10
fourth_order = -4 * beta_sigma**4 / gap**3
small = 0.05 * gap
series = 2*small**2/gap - 4*small**4/gap**3
assert abs(full_shift(small, gap) - series) < 0.03 * 4*small**4/gap**3

print("Example, rough delafossite-like parameters")
print(f"  gap E_d - E_L = {gap:.2f} eV")
print(f"  beta_sigma = {beta_sigma:.2f} eV, beta_pi = {beta_pi:.2f} eV")
print(f"  e_sigma = {e_sigma:.3f} eV, e_pi = {e_pi:.3f} eV")
print(f"  second order: dz2 {2*e_sigma:.3f} eV, dxz/dyz {2*e_pi:.3f} eV, delta 0")
print(f"  full root:    dz2 {full_sigma:.3f} eV, dxz/dyz {full_pi:.3f} eV")
print(f"  fourth-order term of dz2: {fourth_order:.3f} eV")
print(f"  oxygen weight in raised dz2 level: {oxygen_weight:.3f}")

# ---------- effects that the model neglects ----------
root2 = np.sqrt(2)
c = root2 * beta_sigma
S_sigma = 0.08
with_overlap = level_of(0, np.array([[0, c], [c, -gap]]),
                        np.array([[1, root2*S_sigma], [root2*S_sigma, 1]]))
E_4s, beta_4s = 8.0, -2.0
c4 = root2 * beta_4s
with_4s = level_of(0, np.array([[0, c, 0], [c, -gap, c4], [0, c4, E_4s]]))
E_2s, beta_2s = -20.0, -1.5
c2 = root2 * beta_2s
with_2s = level_of(0, np.array([[0, c, c2], [c, -gap, 0], [c2, 0, E_2s]]))
t_OO = 0.2
with_OO = [full_shift(beta_sigma, gap + s * t_OO) for s in (1, -1)]
assert with_4s < full_sigma < with_2s     # 4s pushes dz2 down, O 2s up
small_gap = 1.0
print("Neglected effects on the dz2 level (full root as reference)")
print(f"  gap {small_gap:.1f} eV: second order {2*beta_sigma**2/small_gap:.3f} eV,"
      f" full {full_shift(beta_sigma, small_gap):.3f} eV")
print(f"  overlap S_sigma = {S_sigma:.2f}: dz2 at {with_overlap:.3f} eV")
print(f"  Cu 4s at {E_4s:.1f} eV, beta {beta_4s:.1f} eV: dz2 at {with_4s:.3f} eV")
print(f"  O 2s at {E_2s:.1f} eV, beta {beta_2s:.1f} eV: dz2 at {with_2s:.3f} eV")
print(f"  O-O coupling +-{t_OO:.1f} eV: dz2 at {with_OO[0]:.3f}"
      f" to {with_OO[1]:.3f} eV")

# electrostatic splitting by two point charges on the axis
u, w = np.polynomial.legendre.leggauss(80)
densities = np.array([(3*u**2 - 1)**2, u**2 * (1 - u**2), (1 - u**2)**2])
densities = densities / (densities @ w)[:, None]
P2 = densities @ (w * (3*u**2 - 1) / 2)
P4 = densities @ (w * (35*u**4 - 30*u**2 + 3) / 8)
assert np.allclose(P2, [2/7, 1/7, -2/7])
assert np.allclose(P4, [2/7, -4/21, 1/21])
q = 0.3                                   # shell radius / charge distance
direct = densities @ (w / np.sqrt(1 + q*q - 2*q*u))
assert np.allclose(direct, 1 + q**2 * P2 + q**4 * P4, atol=1e-10)
bond, r2_mean, r4_mean, charge = 0.186, 3.0e-3, 2.0e-5, 1.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
field = 2 * charge * coulomb * (r2_mean*P2/bond**3 + r4_mean*P4/bond**5)
print("Point-charge splitting, without the common shift")
print(f"  bond {bond:.3f} nm, oxygen charge -{charge:.1f} e")
print(f"  <r^2> = {r2_mean:.1e} nm^2, <r^4> = {r4_mean:.1e} nm^4")
print(f"  dz2 {field[0]:.3f}, dxz/dyz {field[1]:.3f}, delta {field[2]:.3f} eV")
print(f"  counted from delta: dz2 {field[0]-field[2]:.3f} eV,"
      f" dxz/dyz {field[1]-field[2]:.3f} eV")

# spin-orbit coupling zeta * L.S in the basis m = 2..-2
zeta = 0.1
m = np.arange(2, -3, -1)
L_plus = np.diag(np.sqrt(6.0 - m[1:] * (m[1:] + 1)), 1)
S_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
ligand_levels = np.diag([0, full_pi, full_sigma, full_pi, 0])
spin_orbit = (np.kron(np.diag(m), np.diag([0.5, -0.5]))
              + 0.5 * (np.kron(L_plus, S_plus.T) + np.kron(L_plus.T, S_plus)))
free = np.linalg.eigvalsh(spin_orbit)     # free d shell: j = 3/2 and 5/2
assert np.allclose(free, [-1.5]*4 + [1.0]*6)
doublets = np.linalg.eigvalsh(np.kron(ligand_levels, np.eye(2))
                              + zeta * spin_orbit)[::2]
assert np.min(np.abs(doublets - zeta)) < 1e-10   # pure delta, j_z = 5/2
print(f"Spin-orbit zeta = {zeta:.2f} eV, five doublets in eV:")
print("  " + ", ".join(f"{e:.3f}" for e in doublets))

# delta pair in a triangular copper sheet, direct Cu-Cu hopping only
dd_sigma, dd_pi, dd_delta = -0.20, 0.10, -0.02
along_x = np.diag([0.75*dd_sigma + 0.25*dd_delta, dd_pi])


def hopping(angle):
    cs, sn = np.cos(2*angle), np.sin(2*angle)
    turn = np.array([[cs, -sn], [sn, cs]])
    return turn @ along_x @ turn.T


bonds = [hopping(np.radians(a)) for a in (0, 60, 120)]


def sheet(k1, k2):
    return sum(2*np.cos(k)*t for k, t in zip((k1, k2, k2 - k1), bonds))


assert np.allclose(sheet(0, 0), 3 * np.trace(along_x) * np.eye(2))
mesh = np.linspace(0, 2*np.pi, 49)
bands = np.array([np.linalg.eigvalsh(sheet(a, b)) for a in mesh for b in mesh])
print(f"Cu-Cu hopping sigma {dd_sigma:.2f}, pi {dd_pi:.2f},"
      f" delta {dd_delta:.2f} eV")
print(f"  delta-pair bands from {bands.min():.3f} to {bands.max():.3f} eV")
temperature = 300.0
print(f"Thermal energy at {temperature:.0f} K:"
      f" {const.k*temperature/const.e:.4f} eV")
print("tests ok")
```

Output:

```
Real-space test, shift in units of e of one ligand
  sigma: one ligand 1.0001, two ligands 2.0004
  pi: one ligand 1.0000, two ligands 2.0000
  delta coupling, unit bent 30 deg per bond: 0.0701 hartree
Example, rough delafossite-like parameters
  gap E_d - E_L = 3.00 eV
  beta_sigma = -1.20 eV, beta_pi = -0.60 eV
  e_sigma = 0.480 eV, e_pi = 0.120 eV
  second order: dz2 0.960 eV, dxz/dyz 0.240 eV, delta 0
  full root:    dz2 0.765 eV, dxz/dyz 0.223 eV
  fourth-order term of dz2: -0.307 eV
  oxygen weight in raised dz2 level: 0.169
Neglected effects on the dz2 level (full root as reference)
  gap 1.0 eV: second order 2.880 eV, full 1.269 eV
  overlap S_sigma = 0.08: dz2 at 0.837 eV
  Cu 4s at 8.0 eV, beta -2.0 eV: dz2 at 0.613 eV
  O 2s at -20.0 eV, beta -1.5 eV: dz2 at 0.945 eV
  O-O coupling +-0.2 eV: dz2 at 0.732 to 0.800 eV
Point-charge splitting, without the common shift
  bond 0.186 nm, oxygen charge -1.0 e
  <r^2> = 3.0e-03 nm^2, <r^4> = 2.0e-05 nm^4
  dz2 0.458, dxz/dyz 0.143, delta -0.371 eV
  counted from delta: dz2 0.829 eV, dxz/dyz 0.514 eV
Spin-orbit zeta = 0.10 eV, five doublets in eV:
  -0.125, 0.100, 0.149, 0.298, 0.789
Cu-Cu hopping sigma -0.20, pi 0.10, delta -0.02 eV
  delta-pair bands from -0.455 to 0.565 eV
Thermal energy at 300 K: 0.0259 eV
tests ok
```
